# Slonczewski's Ballistic Spin-Torque Efficiency and the Asymmetry of Switching Currents: a numerical check

```python
"""
Result under test: ballistic spin-transfer efficiency
    1/g(theta) = -4 + (1+P)^3 (3+cos theta) / (4 P^(3/2)),
with torque on the free magnet = hbar (I/e) g sin(theta).
P: polarization (K_major-K_minor)/(K_major+K_minor) from Fermi wavevectors K.
theta: angle between spin axes of fixed and free magnets (0: P, pi: AP).
I > 0: electrons flow from the fixed to the free magnet.
Also tested: the currents that destabilize and fully reverse a free layer
with uniaxial perpendicular anisotropy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

P = 0.4
B = (1 + P)**3 / (4 * P**1.5)


def g_formula(cos_theta):
    return 1.0 / (-4.0 + B * (3.0 + cos_theta))


# ---------- spin-filter scattering from the spinor equations ----------
def spin_flux(psi):
    """Spin vector carried by spinors psi (N,2), in units of hbar."""
    ab = np.conj(psi[:, 0]) * psi[:, 1]
    diff = abs(psi[:, 0])**2 - abs(psi[:, 1])**2
    return 0.5 * np.stack([2 * ab.real, 2 * ab.imag, diff], axis=1)


def two_filters(theta, phase, weight):
    """Averaged transmission and torque vector on the free magnet for
    one majority electron arriving from the left, then from the right."""
    c, s = np.cos(theta / 2), np.sin(theta / 2)
    up1, down1 = np.array([1.0, 0.0]), np.array([0.0, 1.0])
    up2, down2 = np.array([c, s]), np.array([-s, c])
    pass1, block1 = np.outer(up1, up1), np.outer(down1, down1)
    pass2, block2 = np.outer(up2, up2), np.outer(down2, down2)
    zeta = np.exp(1j * phase)[:, None]
    matrix = np.eye(2) - (zeta**2)[:, :, None] * (block1 @ block2)
    results = []
    for left, right in ((up1, 0 * up2), (0 * up1, up2)):
        rhs = left + zeta * (block1 @ right)
        going_right = np.linalg.solve(matrix, rhs[:, :, None])[:, :, 0]
        at_free = zeta * going_right
        going_left = right + at_free @ block2.T
        out_right = at_free @ pass2.T
        out_left = (zeta * going_left) @ pass1.T
        source = np.tile(right.astype(complex), (len(phase), 1))
        torque = (spin_flux(at_free) - spin_flux(going_left)
                  - spin_flux(out_right) + spin_flux(source))
        out = out_right if left.any() else out_left
        trans = np.sum(abs(out)**2, axis=1)
        results.append((weight @ trans, weight @ torque))
    return results


# Filtered share of the incident displaced Fermi sphere, by quadrature
k_ratio = (1 - P) / (1 + P)


def sphere_weight(kp):
    return kp * np.sqrt(max(0.0, 1 - kp * kp))


w_open = quad(sphere_weight, 0, k_ratio)[0]
w_filter = quad(sphere_weight, k_ratio, 1)[0]
r = w_filter / (w_open + w_filter)
assert abs(r - 8 * P**1.5 / (1 + P)**3) < 1e-7


def g_scattering(theta, phase, weight):
    (t_l, tau_l), (t_r, tau_r) = two_filters(theta, phase, weight)
    toward_s1 = np.array([-np.cos(theta), 0, np.sin(theta)])
    torque = 0.5 * (tau_l - tau_r) @ toward_s1
    current = 2 * w_open + w_filter * 0.5 * (t_l + t_r)
    return w_filter * torque / (current * np.sin(theta))


n_phase = 16384
phases = 2 * np.pi * np.arange(n_phase) / n_phase
uniform = np.full(n_phase, 1.0 / n_phase)
for angle in (0.1, 0.7, np.pi / 2, 2.4, np.pi - 0.01):
    (t_l, tau_l), (t_r, tau_r) = two_filters(angle, phases, uniform)
    ca = np.cos(angle)
    axis2 = np.array([np.sin(angle), 0, ca])
    assert abs(t_l - 2 * (1 + ca) / (3 + ca)) < 1e-7
    assert abs(t_l - t_r) < 1e-7
    assert abs(np.linalg.norm(tau_l) - np.sin(angle) / (3 + ca)) < 1e-7
    assert abs(tau_l @ axis2) < 1e-7 and abs(tau_l[1]) < 1e-7
    assert np.max(abs(tau_l + tau_r)) < 1e-7
    g_num = g_scattering(angle, phases, uniform)
    assert abs(g_num / g_formula(ca) - 1) < 1e-6
g_num_90 = g_scattering(np.pi / 2, phases, uniform)

g_p, g_ap = g_formula(1.0), g_formula(-1.0)
ratio_onset = g_ap / g_p
current_factor = (2 - r) / (2 - 2 * r)
assert abs(g_p - 0.146) < 5e-4 and abs(g_ap - 0.703) < 5e-4
assert abs(ratio_onset - 2 * current_factor) < 1e-6

# ---------- perpendicular nanopillar, SI units ----------
diameter, t_free, t_fixed, t_spacer = 40e-9, 3e-9, 6e-9, 5e-9
Ms, Bk, alpha, temperature = 6e5, 0.3, 0.02, 300.0
area = np.pi * diameter**2 / 4
moment = Ms * area * t_free
gamma = const.physical_constants["electron gyromag. ratio"][0]
scale = const.e / const.hbar * alpha * moment * Bk
I_p_onset, I_ap_onset = scale / g_p, scale / g_ap
I_ap_full = scale * (3 * B - 4)**2 / (4 * B)
v_grid = np.linspace(0, 1, 200001)
grid_max = scale * np.max(v_grid / g_formula(-v_grid))
assert abs(I_ap_full / grid_max - 1) < 1e-8


def final_mz(current, start_sign):
    """Integrate the vector Landau-Lifshitz-Gilbert equation;
    time is in units of 1/(gamma Bk)."""
    a0 = const.hbar * current / (const.e * moment * Bk)

    def rhs(_, m):
        x, y, z = m
        a = a0 * g_formula(z)
        tx = -y * z - a * z * x
        ty = x * z - a * z * y
        tz = a * (x * x + y * y)
        d = 1 + alpha**2
        return [(tx + alpha * (y * tz - z * ty)) / d,
                (ty + alpha * (z * tx - x * tz)) / d,
                (tz + alpha * (x * ty - y * tx)) / d]

    start = [np.sin(0.2), 0.0, start_sign * np.cos(0.2)]
    sol = solve_ivp(rhs, (0, 4000), start, method="DOP853",
                    rtol=1e-7, atol=1e-9, t_eval=[4000])
    assert sol.success
    return sol.y[2, -1]


mz_p_below = final_mz(-0.9 * I_p_onset, 1)
mz_p_above = final_mz(-1.1 * I_p_onset, 1)
mz_ap_below = final_mz(0.9 * I_ap_onset, -1)
mz_ap_between = final_mz(1.05 * I_ap_onset, -1)
mz_ap_above = final_mz(1.1 * I_ap_full, -1)
assert mz_p_below > 0.99 and mz_p_above < -0.99
assert mz_ap_below < -0.99 and mz_ap_above > 0.99
v_peak = (3 * B - 4) / (2 * B)
v_steady = brentq(lambda v: v / g_formula(-v) - 1.05 / g_ap, v_peak, 1)
assert abs(mz_ap_between + v_steady) < 3e-3

# ---------- sizes of neglected effects ----------
barrier = moment * Bk / 2
barrier_kT = barrier / (const.k * temperature)
wait_time, attempt_time = 1.0, 1e-9
needed = np.log(wait_time / attempt_time) / barrier_kT


def barrier_share(i, sign):
    """Effective barrier / zero-current barrier at i times onset."""
    def force(v):
        return v - i * g_formula(sign * v) / g_formula(sign)
    top = brentq(force, 0, 1 - 1e-9)
    return 2 * quad(force, top, 1)[0]


i_p = brentq(lambda i: barrier_share(i, 1) - needed, 0.01, 0.99)
i_ap = brentq(lambda i: barrier_share(i, -1) - needed, 0.01, 0.99)
ratio_thermal = i_p * I_p_onset / (i_ap * I_ap_onset)

radius = diameter / 2
z_near = t_spacer + t_free / 2
z_far = z_near + t_fixed
B_stray = const.mu_0 * Ms / 2 * (z_far / np.hypot(z_far, radius)
                                 - z_near / np.hypot(z_near, radius))
ratio_stray = ratio_onset * (Bk + B_stray) / (Bk - B_stray)
B_oersted = const.mu_0 * I_p_onset / (2 * np.pi * radius)

mfp_spacer, mfp_magnet = 40e-9, 10e-9
unscattered = np.exp(-t_spacer / mfp_spacer
                     - (t_free + t_fixed) / mfp_magnet)

K_major = 13.0  # 1/nm
K_minor = K_major * k_ratio


def step_reflection(width):
    """Normal-incidence minority reflection at a tanh step, width in nm."""
    def rhs(x, y):
        k2 = (K_major**2 + K_minor**2) / 2
        k2 -= (K_major**2 - K_minor**2) / 2 * np.tanh(x / width)
        return [y[1], -k2 * y[0]]
    sol = solve_ivp(rhs, (10 * width, -10 * width),
                    [1 + 0j, 1j * K_minor], method="DOP853",
                    rtol=1e-9, atol=1e-11)
    psi, dpsi = sol.y[:, -1]
    incident = psi + dpsi / (1j * K_major)
    reflected = psi - dpsi / (1j * K_major)
    flux = K_major * (abs(incident)**2 - abs(reflected)**2) / 4
    assert abs(flux / K_minor - 1) < 1e-5
    return abs(reflected / incident)**2


R_abrupt = ((K_major - K_minor) / (K_major + K_minor))**2
step_width = 0.2
R_smooth = step_reflection(step_width)
assert abs(step_reflection(0.001) - R_abrupt) < 2e-3
assert R_smooth < 0.02 * R_abrupt

# Propagation phases k_z * thickness instead of a uniform phase average.
# Reflection phases are left out; the shift oscillates in sign with thickness.
kz_max = np.sqrt(K_major**2 - K_minor**2)
kz = (np.arange(40000) + 0.5) / 40000 * kz_max
kz_weight = kz**2 / np.sum(kz**2)
kz_phase = kz * t_spacer * 1e9
shift_90 = g_scattering(np.pi / 2, kz_phase, kz_weight) / g_formula(0) - 1
a170 = np.radians(170)
shift_170 = (g_scattering(a170, kz_phase, kz_weight)
             / g_formula(np.cos(a170)) - 1)

# Same electrons, but equal excess occupation at every incidence angle
r_flat = 1 - k_ratio**2
g_flat_p = r_flat / (8 - 4 * r_flat)
g_flat_ap = r_flat / (4 - 4 * r_flat)

MAcm2 = 1e10  # A/m^2 in one MA/cm^2
print(f"Polarization P = {P:.1f}")
print(f"K_minor/K_major = {k_ratio:.4f}")
print(f"(1+P)^3 = {(1 + P)**3:.4f}; P^(3/2) = {P**1.5:.5f}")
print(f"B = (1+P)^3/(4 P^(3/2)) = {B:.5f}")
print(f"Filtered fraction r = {r:.5f}")
print(f"1/g: parallel {1 / g_p:.4f}, antiparallel {1 / g_ap:.4f}")
print(f"g(0) = {g_p:.4f}; g(pi) = {g_ap:.4f}")
print(f"g(90 deg): formula {g_formula(0):.5f}, scattering {g_num_90:.5f}")
print(f"Onset asymmetry g(pi)/g(0) = {ratio_onset:.3f}")
print(f"Its current factor (2-r)/(2-2r) = {current_factor:.3f}")
print(f"Pillar diameter = {diameter * 1e9:.0f} nm")
print(f"Free layer thickness = {t_free * 1e9:.0f} nm")
print(f"Fixed layer thickness = {t_fixed * 1e9:.0f} nm")
print(f"Spacer thickness = {t_spacer * 1e9:.0f} nm")
print(f"Magnetization = {Ms / 1e3:.0f} kA/m")
print(f"Net anisotropy field = {Bk:.2f} T; damping = {alpha:.2f}")
print(f"Pillar area = {area * 1e18:.1f} nm^2")
print(f"Free-layer moment = {moment:.4e} A m^2")
print(f"Current scale (e/hbar) alpha Ms V Bk = {scale * 1e6:.3f} uA")
print(f"P to AP onset = {I_p_onset * 1e6:.1f} uA (I negative)")
print(f"AP to P onset = {I_ap_onset * 1e6:.1f} uA (I positive)")
print(f"AP to P full reversal = {I_ap_full * 1e6:.1f} uA")
print(f"P to AP density = {I_p_onset / area / MAcm2:.2f} MA/cm^2")
print(f"AP to P onset density = {I_ap_onset / area / MAcm2:.2f} MA/cm^2")
print(f"AP to P full density = {I_ap_full / area / MAcm2:.2f} MA/cm^2")
print(f"Full-reversal asymmetry = {I_p_onset / I_ap_full:.3f}")
print(f"Full / onset current, AP to P = {I_ap_full / I_ap_onset:.4f}")
print(f"|cos theta| at the AP to P bottleneck = {v_peak:.4f}")
print(f"Final m_z from P at 0.9, 1.1 onset: "
      f"{mz_p_below:.3f}, {mz_p_above:.3f}")
print(f"Final m_z from AP at 0.9 onset: {mz_ap_below:.3f}")
print(f"Final m_z from AP at 1.05 onset: {mz_ap_between:.4f}")
print(f"Predicted steady m_z at 1.05 onset: {-v_steady:.4f}")
print(f"Final m_z from AP at 1.1 full current: {mz_ap_above:.3f}")
print(f"Uniform-rotation barrier at {temperature:.0f} K = {barrier_kT:.1f} kT")
print(f"Wait {wait_time:.0f} s, attempt time {attempt_time * 1e9:.0f} ns")
print(f"Thermal current/onset: P to AP {i_p:.3f}, AP to P {i_ap:.3f}")
print(f"Asymmetry with thermal activation = {ratio_thermal:.2f}")
print(f"On-axis stray field = {B_stray * 1e3:.1f} mT")
print(f"Onset asymmetry, on-axis stray field taken for whole layer (overestimate) = {ratio_stray:.2f}")
print(f"Oersted edge field at P to AP onset = {B_oersted * 1e3:.2f} mT")
print(f"Mean free path: spacer {mfp_spacer * 1e9:.0f} nm, "
      f"magnets {mfp_magnet * 1e9:.0f} nm")
print(f"Unscattered fraction through stack = {unscattered:.3f}")
print(f"Majority Fermi wavevector = {K_major:.1f} 1/nm")
print(f"Minority reflection at normal incidence (higher at oblique), abrupt step = {R_abrupt:.4f}")
print(f"Minority reflection at normal incidence (much higher at oblique), {step_width:.1f} nm tanh step = {R_smooth:.2e}")
print(f"Change of g at 90 deg, propagation phases at this exact spacer thickness = {100 * shift_90:.2f} %")
print(f"Change of g at 170 deg, propagation phases at this exact spacer thickness = {100 * shift_170:.2f} %")
print(f"Equal-occupation drive: g(0) = {g_flat_p:.4f}, "
      f"g(pi) = {g_flat_ap:.4f}")
print(f"Equal-occupation asymmetry = {g_flat_ap / g_flat_p:.2f}")
print("ALL CHECKS PASSED")
```

Output:

```
Polarization P = 0.4
K_minor/K_major = 0.4286
(1+P)^3 = 2.7440; P^(3/2) = 0.25298
B = (1+P)^3/(4 P^(3/2)) = 2.71165
Filtered fraction r = 0.73756
1/g: parallel 6.8466, antiparallel 1.4233
g(0) = 0.1461; g(pi) = 0.7026
g(90 deg): formula 0.24184, scattering 0.24184
Onset asymmetry g(pi)/g(0) = 4.810
Its current factor (2-r)/(2-2r) = 2.405
Pillar diameter = 40 nm
Free layer thickness = 3 nm
Fixed layer thickness = 6 nm
Spacer thickness = 5 nm
Magnetization = 600 kA/m
Net anisotropy field = 0.30 T; damping = 0.02
Pillar area = 1256.6 nm^2
Free-layer moment = 2.2619e-18 A m^2
Current scale (e/hbar) alpha Ms V Bk = 20.619 uA
P to AP onset = 141.2 uA (I negative)
AP to P onset = 29.3 uA (I positive)
AP to P full reversal = 32.5 uA
P to AP density = 11.23 MA/cm^2
AP to P onset density = 2.34 MA/cm^2
AP to P full density = 2.59 MA/cm^2
Full-reversal asymmetry = 4.343
Full / onset current, AP to P = 1.1075
|cos theta| at the AP to P bottleneck = 0.7624
Final m_z from P at 0.9, 1.1 onset: 1.000, -1.000
Final m_z from AP at 0.9 onset: -1.000
Final m_z from AP at 1.05 onset: -0.9365
Predicted steady m_z at 1.05 onset: -0.9362
Final m_z from AP at 1.1 full current: 1.000
Uniform-rotation barrier at 300 K = 81.9 kT
Wait 1 s, attempt time 1 ns
Thermal current/onset: P to AP 0.448, AP to P 0.739
Asymmetry with thermal activation = 2.92
On-axis stray field = 83.3 mT
Onset asymmetry, on-axis stray field taken for whole layer (overestimate) = 8.51
Oersted edge field at P to AP onset = 1.41 mT
Mean free path: spacer 40 nm, magnets 10 nm
Unscattered fraction through stack = 0.359
Majority Fermi wavevector = 13.0 1/nm
Minority reflection at normal incidence (higher at oblique), abrupt step = 0.1600
Minority reflection at normal incidence (much higher at oblique), 0.2 nm tanh step = 8.94e-04
Change of g at 90 deg, propagation phases at this exact spacer thickness = 0.50 %
Change of g at 170 deg, propagation phases at this exact spacer thickness = 2.34 %
Equal-occupation drive: g(0) = 0.1724, g(pi) = 1.1111
Equal-occupation asymmetry = 6.44
ALL CHECKS PASSED
```
